# Frank-Turnbull Diffusion of a Substitutional Metal: Two Channels in Series

Suppose that the uptake of a fast metal by a wafer is described by one Frank-Turnbull diffusivity, taken from a dislocated crystal and applied to a dislocation-free one. In the model treated below, a 500 µm wafer at 900 K is half filled in 0.117 h when it contains $10^7$ dislocations per cm², and in 2.08 h when it contains none. Temperature, metal and surfaces are the same, yet the time changes by a factor of about 18. The missing element is the supply of vacancies: every metal atom that becomes substitutional consumes one.

## 1. Model and assumptions

The metal exists as a mobile interstitial $M_i$ and as an immobile substitutional atom $M_s$. They exchange through

$$M_i+V\rightleftharpoons M_s .$$

The concentrations are $C_i$, $C_V$, $C_s$, and their values in full equilibrium at the given temperature are $c_i$, $c_V$, $c_s$. I use

$$x=\frac{C_i}{c_i},\quad y=\frac{C_V}{c_V},\quad s=\frac{C_s}{c_s},\quad P_i=D_ic_i,\quad P_V=D_Vc_V .$$

The assumptions are:

1. The solution is dilute and isothermal, and the Fermi level is fixed, so that $D_i$, $D_V$ and the equilibrium concentrations are constants.
2. Most of the metal is substitutional: $c_i,c_V\ll c_s$.
3. The surfaces hold $x$ and $y$ at constant values; for uptake from a saturated source, $x=y=1$.
4. Self-interstitials are left out until Section 6.

The equations hold in atomic units and in any other consistent set. Numbers are in the units of process work.

**Lemma 1 (mass action).** Let $N$ be the density of host sites and also of interstitial sites, and let $G_b$ be the free energy released when an interstitial metal atom enters a vacancy, without the configurational part. In local equilibrium

$$\frac{C_iC_V}{C_s}=N e^{-G_b/kT},\qquad\text{hence}\qquad s=xy .$$

*Proof.* In a region with $N$ sites of each kind, let $B$ host sites lack a host atom and let $n$ of these hold a metal atom, out of $M$ metal atoms in all. The statistical weight is

$$W(n)=\frac{N!}{n!(B-n)!(N-B)!}\;\frac{N!}{(M-n)!(N-M+n)!}\;e^{nG_b/kT}.$$

The first factor places the filled and empty vacancies, the second the interstitial atoms. Then

$$\frac{W(n+1)}{W(n)}=\frac{(B-n)(M-n)}{(n+1)(N-M+n+1)}\,e^{G_b/kT}.$$

The most probable $n$, which is also the mean for a large region, makes this ratio 1. Here $B-n$ counts the empty vacancies and $M-n$ the interstitials. In the dilute limit $N-M+n+1\to N$, and the first relation follows. Full equilibrium obeys the same relation, so $C_iC_V/C_s=c_ic_V/c_s$, which is $xy/s=1$. ∎

**Lemma 2 (exchange rate).** The net rate of $M_i+V\to M_s$ per volume is

$$R=k_rc_s(xy-s),\qquad k_r=k_f\frac{c_ic_V}{c_s}.$$

If capture is limited by diffusion to a radius $r_0$, then $k_f=4\pi r_0(D_i+D_V)$.

*Proof.* The net rate is $R=k_fC_iC_V-k_rC_s$. It vanishes in equilibrium, which fixes $k_r$; inserting $C_i=c_ix$ and so on gives the first formula. For $k_f$, view the interstitials from one vacancy. The relative motion has diffusivity $D=D_i+D_V$. In steady state the inward current $J=4\pi r^2D\,dC/dr$ is independent of $r$. Integration from $C(r_0)=0$ to $C(\infty)=C_i$ gives $C_i=J/(4\pi Dr_0)$, so $J=4\pi r_0DC_i$. ∎

With a sink strength $S$ for vacancies at dislocations, the balances are

$$\begin{aligned}
c_i\,\partial_tx&=P_i\nabla^2x-R,\\
c_V\,\partial_ty&=P_V\nabla^2y-P_VS(y-1)-R,\\
c_s\,\partial_ts&=R.
\end{aligned}\tag{1}$$

Two limits follow at once from $s=xy$. If vacancies stay at equilibrium, $y=1$ and $s=x$; adding the first and third lines gives $(c_i+c_s)\partial_ts=P_i\nabla^2s$. If interstitials stay at equilibrium and $S=0$, then $x=1$ and $s=y$; adding the second and third lines gives $(c_V+c_s)\partial_ts=P_V\nabla^2s$. Thus

$$D_{\rm metal}=\frac{D_ic_i}{c_i+c_s},\qquad D_{\rm vac}=\frac{D_Vc_V}{c_V+c_s}. \tag{2}$$

These are the metal-limited and the vacancy-limited Frank-Turnbull formulas. The theorems show when each applies and what lies between them.

## 2. Crystal without internal sinks, any amplitude

**Theorem 1.** Let $S=0$, let $s=xy$ hold, and let all surfaces hold the same constant value $\varphi$ of $P_ix-P_Vy$. After the short transient in which the mobile species adjust, and to leading order in $c_i/c_s$ and $c_V/c_s$,

$$\partial_ts=\nabla\cdot[D(s)\nabla s],\qquad D(s)=\frac{P_iP_V}{c_s\sqrt{\varphi^2+4P_iP_Vs}} . \tag{3}$$

For surfaces at equilibrium, $\varphi=P_i-P_V$.

*Proof.* Subtract the second line of (1) from the first. The exchange rate cancels:

$$c_i\partial_tx-c_V\partial_ty=\nabla^2(P_ix-P_Vy).$$

The left side is storage in the dilute mobile species, and it is dropped. Then $P_ix-P_Vy$ is harmonic. A harmonic function that is constant on the boundary is constant inside, so

$$P_ix-P_Vy=\varphi\quad\text{everywhere}. \tag{4}$$

Therefore $dy=(P_i/P_V)\,dx$. Differentiating $s=xy$ gives

$$ds=y\,dx+x\,dy=\frac{P_Vy+P_ix}{P_V}\,dx .$$

With storage dropped, the first and third lines of (1) give $c_s\partial_ts=R=P_i\nabla^2x$. Replacing $\nabla x$ by $P_V\nabla s/(P_ix+P_Vy)$ yields

$$c_s\partial_ts=\nabla\cdot\left[\frac{P_iP_V}{P_ix+P_Vy}\nabla s\right].$$

Finally

$$(P_ix+P_Vy)^2=(P_ix-P_Vy)^2+4P_iP_Vxy=\varphi^2+4P_iP_Vs,$$

and the positive root applies because $x,y\ge0$. ∎

**Remark 1 (condition).** The dropped term $c_i\partial_tx$ equals $c_i(dx/ds)\partial_ts$, with $dx/ds=P_V/(P_ix+P_Vy)$. Its ratio to the retained $c_s\partial_ts$ is $D(s)/D_i$. In the same way the vacancy term has the ratio $D(s)/D_V$. The theorem therefore needs $D(s)\ll D_i$ and $D(s)\ll D_V$. This fails at small $s$ if $\varphi=0$, where $D(s)=\sqrt{P_iP_V}/(2c_s\sqrt s)$ grows without bound. For equilibrium surfaces $\varphi=0$ means $P_i=P_V$; then $D(s)$ reaches $D_i$ at $\sqrt s=c_i/(2c_s)$, and storage is no longer small there.

**Remark 2 (series law).** For equilibrium surfaces and $s=1$ the root is $P_i+P_V$, so

$$\frac1{D(1)}=\frac{c_s}{P_i}+\frac{c_s}{P_V}. \tag{5}$$

The channels act in series because a metal atom and a vacancy must both arrive. The smaller of $P_i$ and $P_V$ controls. At $s=0$, $D(0)=P_iP_V/(c_s|P_i-P_V|)$. If $P_i\gg P_V$, both values approach $P_V/c_s$, and the diffusivity is nearly constant.

**Test of the concentration dependence.** The three balances (1) were solved for a metal-free slab of unit thickness with $c_s=1$, $c_i=c_V=10^{-3}$ and $k_r=10^4$, at times 0.025 and 0.05. For $(P_i,P_V)=(2,1)$ and $(1,2)$ the profiles of $s$ differ from those of (3) by about 0.001 at most (0.0005 and 0.0009 with 50 cells per half slab, 0.0008 and 0.0012 with 140). With the constant value $D(1)$ instead, the largest difference is 0.12 in both cases.

## 3. Small departures, with sinks

**Theorem 2.** Let the system be close to full equilibrium, with departures that vanish at the surfaces and have wavenumber $q$. For a slab of thickness $L$ the slowest such mode has $q=\pi/L$. With

$$\frac1{\Gamma_0}=\frac{c_s}{P_iq^2}+\frac{c_s}{P_V(q^2+S)}+\frac1{k_r}, \tag{6}$$

the slow decay rate $\Gamma$ satisfies

$$0\le1-\frac{\Gamma}{\Gamma_0}\le\frac{\max(c_i,c_V)}{c_s}. \tag{7}$$

The effective diffusivity of the mode is $D_{\rm eff}=\Gamma/q^2$.

*Proof.* Put $x=1+u$, $y=1+v$, $s=1+w$. To first order $xy-s=u+v-w$. All departures vary as $e^{-\Gamma t}$ and $\nabla^2\to-q^2$. With $a=P_iq^2$ and $b=P_V(q^2+S)$, equations (1) become

$$u=-\frac{R}{a-\Gamma c_i},\quad v=-\frac{R}{b-\Gamma c_V},\quad w=-\frac{R}{\Gamma c_s},\quad u+v-w=\frac{R}{k_rc_s}.$$

For a mode with exchange, $R\ne0$. Insert the first three relations in the fourth, divide by $R$ and multiply by $c_s$:

$$\frac1\Gamma=\frac{c_s}{a-\Gamma c_i}+\frac{c_s}{b-\Gamma c_V}+\frac1{k_r}. \tag{8}$$

Between $\Gamma=0$ and the first pole on the right, the left side falls from infinity and the right side rises to infinity. They cross once, and this crossing is the slow mode. Setting $c_i=c_V=0$ in the denominators gives (6).

For the error, use

$$\frac{c_s}{a-\Gamma c_i}-\frac{c_s}{a}=\frac{\Gamma c_ic_s}{a(a-\Gamma c_i)}$$

and its counterpart for $b$. Subtract (6) from (8) and multiply by $\Gamma$:

$$1-\frac{\Gamma}{\Gamma_0}=\frac{c_i}{c_s}\,\frac{\Gamma c_s}{a}\,\frac{\Gamma c_s}{a-\Gamma c_i}+\frac{c_V}{c_s}\,\frac{\Gamma c_s}{b}\,\frac{\Gamma c_s}{b-\Gamma c_V}.$$

Call the last fractions $p$ and $p'$. Equation (8) times $\Gamma$ says $p+p'+\Gamma/k_r=1$, so $p+p'\le1$. Also $\Gamma c_s/a\le p$ and $\Gamma c_s/b\le p'$. The right side is therefore non-negative and at most $(c_ip^2+c_Vp'^2)/c_s$, which gives (7). ∎

The three terms of (6) are the times for supplying metal, supplying vacancies and reacting. Local equilibrium means that the third is small: $\Gamma\ll k_r$. As $S\to\infty$ the vacancy term vanishes, and the metal limit is recovered if the reaction term is also small compared with the metal term. In a thin wafer it need not be, because the metal term falls as $1/q^2$ while the reaction term stays fixed. Because $S$ is compared with $q^2$, a given dislocation density may suffice in a thick wafer and not in a thin one.

## 4. Sink strength of dislocations

**Lemma 3.** For parallel dislocations of density $\rho$ that hold $C_V=c_V$ at radius $r_0$,

$$S=\frac{2\pi\rho}{\ln(R_c/r_0)-3/4},\qquad R_c=\frac1{\sqrt{\pi\rho}}\gg r_0 . \tag{9}$$

*Proof.* Give each dislocation a cylindrical cell of radius $R_c$ with no flux through its outer wall. Let vacancies be released uniformly at rate $g$, and let $c(r)=C_V-c_V$. Then $D_V(rc')'=-gr$. Integrating from $r$ to $R_c$, where $c'=0$, gives $D_Vrc'=g(R_c^2-r^2)/2$. A second integration from $c(r_0)=0$ gives

$$c(r)=\frac g{2D_V}\left[R_c^2\ln\frac r{r_0}-\frac{r^2-r_0^2}2\right].$$

Over the cell, for $r_0\ll R_c$, the mean of $\ln(r/r_0)$ is $\ln(R_c/r_0)-1/2$ and the mean of $r^2/2$ is $R_c^2/4$. Hence $\bar c=(gR_c^2/2D_V)[\ln(R_c/r_0)-3/4]$. The definition $D_VS\bar c=g$ and $1/R_c^2=\pi\rho$ give (9). A deficit with uniform consumption differs only in sign. ∎

If the source follows the local vacancy departure instead of being uniform, $S$ is the lowest eigenvalue of $-\nabla^2$ in the cell. For $r_0=5$ Å and $\rho=10^4$ and $10^7$ cm⁻², that eigenvalue agrees with (9) within 0.3 %. For lines that do not run perpendicular to the wafer faces, averaging over cells also requires $R_c\ll1/q$.

## 5. A wafer at 900 K

The inputs are round model values: $D_i=3\times10^{-5}$ and $D_V=10^{-4}$ cm²/s; $c_i=6\times10^{12}$, $c_V=10^{11}$ and $c_s=6\times10^{14}$ cm⁻³; $r_0=5$ Å; $L=500$ µm. Then $P_i=1.8\times10^8$ and $P_V=1.0\times10^7$ cm⁻¹s⁻¹, so metal transport is 18 times the stronger. Lemma 2 gives

$$k_r=8.17\times10^{-11}\,\frac{(6\times10^{12})(10^{11})}{6\times10^{14}}=0.082\ \text{s}^{-1}.$$

For the slowest mode $q^2=3948$ cm⁻². Without dislocations the terms of (6) are

$$\frac1{\Gamma_0}=844+15\,198+12\ \text{s}=4.46\ \text{h}.$$

Vacancy supply takes 95 % of this time. The result is $D_{\rm eff}=1.58\times10^{-8}$ cm²/s, or $1.36\times10^{-8}$ atomic units. With the other inputs held fixed, dislocations change only the middle term:

| $\rho$ (cm⁻²) | $S$ (cm⁻²) | $D_{\rm eff}$ (cm²/s) | $1/\Gamma_0$ (h) |
|---|---|---|---|
| 0 | 0 | $1.58\times10^{-8}$ | 4.46 |
| $10^4$ | $5.8\times10^3$ | $3.6\times10^{-8}$ | 1.95 |
| $10^5$ | $6.5\times10^4$ | $1.46\times10^{-7}$ | 0.48 |
| $10^6$ | $7.3\times10^5$ | $2.70\times10^{-7}$ | 0.26 |
| $10^7$ | $8.5\times10^6$ | $2.93\times10^{-7}$ | 0.24 |

For lines perpendicular to the faces, a resolved cell with coupled metal and vacancy fields reproduces these rows within 0.1 %. For other orientations the row for $10^4$ is less certain, since $R_c=56$ µm is not far below $1/q=159$ µm. Control passes from vacancies to metal where the first two terms of (6) are equal:

$$S=q^2\left(\frac{P_i}{P_V}-1\right)=17q^2,\qquad\rho\approx1.0\times10^5\ \text{cm}^{-2}.$$

**Filling from zero.** Without sinks, (3) gives $D(0)=1.77\times10^{-8}$ and $D(1)=1.58\times10^{-8}$ cm²/s. The mean of $s$ reaches one half after 2.08 h both by (3) and by the full balances (1); on a fine mesh the values are 2.082 h and 2.084 h. At that moment the wafer centre has $x=0.958$ and $y=0.241$: interstitials are almost at equilibrium and vacancies are scarce. Equation (4) predicts $x=1-(1-0.241)/18=0.958$.

With $\rho=10^7$ cm⁻² the centre has $x=0.239$ and $y=0.994$ at half filling, so control is reversed. The constant $D_{\rm metal}=2.97\times10^{-7}$ cm²/s predicts 0.115 h, and the full balances give 0.117 h, about 2 % more. Equation (6) gives a delay of similar total size: the reaction term, 12 s, and the remaining vacancy term, 7 s, are together 2.2 % of $1/\Gamma_0=864$ s. It does not give the split, because filling from zero is not a small departure in one mode: in the full balances the finite reaction rate alone delays half filling by 1.7 % and the finite sink strength alone by about 0.4 %.

**Removal by a surface getter.** Suppose that a getter holds $x=0$ at both faces while the faces keep $y=1$, and that the wafer has no internal sinks. Theorem 1 applies with $\varphi=-P_V$:

$$D(s)=\frac{P_iP_V}{c_s\sqrt{P_V^2+4P_iP_Vs}} .$$

For a wafer that starts at $s=1$, the root is $P_V\sqrt{1+4\times18}=8.54P_V$, and $D(1)=P_i/(8.54c_s)=3.5\times10^{-8}$ cm²/s. As $s\to0$, $D$ rises to $P_i/c_s=3.0\times10^{-7}$ cm²/s. Once the mobile species have adjusted, the deep interior, still at $s=1$, obeys $y=1+18x$ and $xy=1$. This gives $x=0.21$ and $y=4.8$. Dissociating metal leaves vacancies behind, and their excess holds back further dissociation until they reach the surface. Uptake and removal thus have different diffusivities in the same wafer at the same temperature.

## 6. Limits of the model and the real case

**Self-interstitials.** Let $P_I$ be their transport product and $\iota$ their relative departure. Fast recombination keeps $C_IC_V=c_Ic_V$, so $\iota=-v$ for small departures. If $A$ is the recombination rate, then without storage and sinks

$$0=P_V\nabla^2v-R-A,\qquad0=P_I\nabla^2\iota-A .$$

Subtraction gives $(P_V+P_I)\nabla^2v=R$. Self-interstitials therefore replace $P_V$ by $P_V+P_I$ in (6) with $S=0$. For an assumed $P_I=10^5$ cm⁻¹s⁻¹, $D_{\rm eff}$ rises by 0.95 %. At large amplitudes $C_I/c_I=1/y$, and the same subtraction gives $\nabla\cdot[(P_V+P_I/y^2)\nabla y]=R$. Theorem 1 therefore needs $P_I\ll P_Vy^2$. With the assumed $P_I$ this fails where $y$ is about 0.1 or less, as in the nearly metal-free interior early in sink-free filling. The filling time can therefore change by more than the 0.95 % found for small departures. With $D_I=10^{-4}$ cm²/s and $c_I=10^9$ cm⁻³, the sink-free half-filling time falls by 6.5 % for diffusion-limited recombination, by 10 % for a rate 100 times larger and by 0.3 % for a rate 100 times smaller. The times in Section 5 hold for negligible $P_I$.

**Comparison with copper in germanium.** Copper in germanium is a system in which a fast interstitial metal exchanges with vacancies. The inputs $c_s$, $P_V$ and $D_i$ are of the order reported for it at 900 K, but $c_i$ is not: it was set to $0.01c_s$ so that assumption 2 holds well. Reported metal-limited diffusivities are of order $10^{-5}$ cm²/s, some 30 to 100 times the model value, which corresponds to $c_i/c_s$ of 0.1 or more. With $D_i=5.7\times10^{-5}$ cm²/s and $c_i/c_s$ between 0.17 and 0.45, $P_i/P_V$ is about 600 to 1500, the crossover moves to $3$–$7\times10^6$ cm⁻², and the half-filling times without dislocations and with $10^7$ cm⁻² differ by a factor of several hundred instead of 18. Assumption 2 is then only marginal. The times above are properties of the model, not measurements. Temperature control matters as well: if $D_{\rm vac}$ has an activation energy of roughly 1.6 eV, a furnace error of 5 K changes it by 12 %. The metal's own charge matters little. For three charges per atom and an intrinsic carrier density of $2.4\times10^{18}$ cm⁻³, estimated from a rough gap of 0.4 eV, it shifts the solubility by about 0.1 %. Doping comparable with that density would change the equilibrium concentrations; if it is uniform, the equations still hold with the new constants. A surface film that hinders the creation of vacancies would break the boundary condition: $y=1$ would then fail at the surface, and sink-free filling would be slower than calculated. The size of that delay depends on the film and is not estimated here.

For a process this means that the same metal and the same temperature are not enough to carry a diffusivity over from one crystal to another. The values of $S/q^2$, the surface conditions and the direction of transport must be compared too. A difference in $S/q^2$ matters little when the vacancy term of (6) is a small part of the total in both crystals. The numerical output below lists the values used.

## Numbers as computed

```
temperature 900 K, kT 0.07756 eV
wafer thickness 500 um, q^2 3947.8 cm^-2
D_i 3.0e-05, D_V 1.0e-04 cm^2/s
c_i 6.0e+12, c_V 1.0e+11, c_s 6.0e+14 cm^-3
P_i 1.80e+08, P_V 1.00e+07 cm^-1 s^-1, ratio 18.0
capture radius 5.0 angstrom, k_f 8.168e-11 cm^3/s
k_r 0.0817 s^-1, 1/k_r 12.24 s
lattice edge 5.66 angstrom, sites 4.412e+22 cm^-3
implied binding free energy 2.437 eV
metal-limited D 2.970e-07 cm^2/s
vacancy-limited D 1.666e-08 cm^2/s
series D at s=1, no sinks 1.579e-08 cm^2/s
same D 1.364e-08 atomic units
D(s=0), no sinks 1.765e-08 cm^2/s
rho cm^-2 | S cm^-2 | cell um | D_eff cm^2/s | 1/Gamma h
0e+00 | 0.000e+00 | none | 1.578e-08 | 4.460
1e+04 | 5.773e+03 | 56.4 | 3.604e-08 | 1.952
1e+05 | 6.456e+04 | 17.8 | 1.462e-07 | 0.481
1e+06 | 7.322e+05 | 5.6 | 2.700e-07 | 0.261
1e+07 | 8.457e+06 | 1.8 | 2.933e-07 | 0.240
length 1/q 159.2 um
crossover dislocation density 1.038e+05 cm^-2
half filling, no sinks: full 2.084 h, reduced 2.083 h
half filling, rho 1e+07 cm^-2: full 0.1174 h, reduced 0.1150 h
centre at half filling, no sinks: x 0.9578, y 0.2406, s 0.2298
centre at half filling, dislocated: x 0.2391, y 0.9942, s 0.2277
test: counted/mass-action ratio 0.9977
test: sink strength, largest relative error 2.7e-03
test: series rate, largest relative error 9.47e-03
test: D(s), P ratio 2 and 1/2, errors in s 0.0005, 0.0009
test: constant D, same cases, errors in s 0.1226, 0.1222
test: example without sinks, error in s 0.0006
test: P_i x - P_V y constancy, error/P_i 2.0e-05
test: dislocated example, error in mean s 0.0054
neglected: storage (c_i+c_V)/c_s 1.02 %
finite reaction, no sinks: Gamma/k_r 0.076 %
finite reaction, rho 1e+07: Gamma/k_r 1.42 %
self-interstitial input P_I 1.0e+05 cm^-1 s^-1
self-interstitials raise D by 0.95 % (formula), 0.92 % (kinetics)
input gap 0.4 eV, masses 0.5, 0.3 m_e, charge 3
intrinsic carrier density 2.38e+18 cm^-3
Fermi shift 2.93e-05 eV, solubility change 0.113 %
site filling c_s/N 1.4e-08
furnace error 5 K with 1.6 eV: D change 12.1 %
```
